# Pauli spin coupling, spin-flip vertex and seagull vertex for a quantized field: a numerical check

```python
"""
Result under test (atomic units, electron charge q = -1, mass 1):
  (sigma.(p - q A))^2 / 2
     = p^2/2 - q A.p + q^2 A^2/2 - (q/2) sigma.B,   B = curl A,
for a quantized transverse field A, i.e. a spin coupling with g = 2.
A = sum over modes of amp * (e a exp(i k.r) + h.c.),
amp = sqrt(2 pi / (V omega)), e = polarization, k = wavevector.
The total momentum (electron + photons) is conserved.  In a sector of
fixed total momentum the photon numbers fix the electron momentum, and
a exp(i k.r) acts as the plain ladder matrix on the photon numbers.
Spin index 0 is up along z, index 1 is down.
"""
import itertools
import numpy as np
from scipy import constants

HARTREE = constants.value("Hartree energy in eV")
BOHR = constants.value("Bohr radius") * 1e10          # angstrom
C = 1.0 / constants.fine_structure                    # speed of light
Q = -1.0
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)
ONE = np.eye(2)


def directions(theta, phi):
    """Unit wavevector and two real transverse unit vectors."""
    ct, st, cp, sp = np.cos(theta), np.sin(theta), np.cos(phi), np.sin(phi)
    return (np.array([st * cp, st * sp, ct]),
            np.array([ct * cp, ct * sp, -st]), np.array([-sp, cp, 0.0]))


def sigma_dot(vector):
    return np.einsum("i,iab->ab", vector, SIGMA)


def build(modes, total_momentum, levels):
    """Operators for modes (k, e, amp), each with photon numbers < levels."""
    count = len(modes)
    numbers = np.array(list(itertools.product(range(levels), repeat=count)))
    dim = len(numbers)
    ladder = np.diag(np.sqrt(np.arange(1.0, levels)), 1)
    A = np.zeros((3, dim, dim), dtype=complex)
    B = np.zeros_like(A)
    for j, (k, e, amp) in enumerate(modes):
        a = np.kron(np.kron(np.eye(levels**j), ladder),
                    np.eye(levels**(count - j - 1)))
        curl = 1j * np.cross(k, e)
        for i in range(3):
            A[i] += amp * (e[i] * a + np.conj(e[i]) * a.T)
            B[i] += amp * (curl[i] * a + np.conj(curl[i]) * a.T)
    momenta = total_momentum - numbers @ np.array([m[0] for m in modes])
    P = np.array([np.diag(momenta[:, i]) for i in range(3)])
    sigma_pi = sum(np.kron(P[i] - Q * A[i], SIGMA[i]) for i in range(3))
    H = sigma_pi @ sigma_pi / 2
    return dict(H=H, A=A, B=B, P=P, numbers=numbers, momenta=momenta)


def expanded(s):
    """The expanded Hamiltonian, with the spin coupling written out."""
    A, B, P = s["A"], s["B"], s["P"]
    scalar = sum(P[i] @ P[i] / 2 - Q * A[i] @ P[i] + Q**2 * A[i] @ A[i] / 2
                 for i in range(3))
    return np.kron(scalar, ONE) - Q / 2 * sum(
        np.kron(B[i], SIGMA[i]) for i in range(3))


def safe_columns(s, levels):
    """States that two field operators cannot push past the cutoff."""
    return np.repeat(s["numbers"].max(axis=1) <= levels - 3, 2)


def block(H, final, initial, levels):
    """2 x 2 spin matrix between two sets of photon numbers."""
    shape = (levels,) * len(final)
    f = 2 * np.ravel_multi_index(final, shape)
    i = 2 * np.ravel_multi_index(initial, shape)
    return H[f:f + 2, i:i + 2]


# --- operator identity with two non-collinear k, both polarizations each ---
L = 4
test_modes = []
for theta, phi, size, amp, beta in [(0.7, 0.4, 0.9, 0.30, 0.5),
                                    (1.9, 2.1, 0.6, 0.45, 0.2)]:
    n, e1, e2 = directions(theta, phi)
    test_modes.append((size * n, np.cos(beta) * e1 + 1j * np.sin(beta) * e2,
                       amp))
    test_modes.append((size * n, 1j * np.sin(beta) * e1 + np.cos(beta) * e2,
                       amp))
P_total = np.array([0.5, -0.8, 0.3])
s = build(test_modes, P_total, L)
cols = safe_columns(s, L)
identity_error = np.abs((s["H"] - expanded(s))[:, cols]).max()
assert identity_error < 1e-12

# --- vertices read from the squared operator against the formulas ---
vertex_error = 0.0
unit = np.eye(4, dtype=int)
vacuum = (0, 0, 0, 0)
for j, (k, e, amp) in enumerate(test_modes):
    found = block(s["H"], vacuum, tuple(unit[j]), L)
    formula = (-Q * amp * (e @ (P_total - k)) * ONE
               - 0.5j * Q * amp * sigma_dot(np.cross(k, e)))
    vertex_error = max(vertex_error, np.abs(found - formula).max())
    found = block(s["H"], vacuum, tuple(2 * unit[j]), L)
    formula = Q**2 * amp**2 * (e @ e) / np.sqrt(2) * ONE
    vertex_error = max(vertex_error, np.abs(found - formula).max())
    for l, (k2, e2, amp2) in enumerate(test_modes):
        if l == j:
            continue
        found = block(s["H"], tuple(unit[l]), tuple(unit[j]), L)
        formula = Q**2 * amp * amp2 * (np.conj(e2) @ e) * ONE
        vertex_error = max(vertex_error, np.abs(found - formula).max())
        found = block(s["H"], vacuum, tuple(unit[j] + unit[l]), L)
        formula = Q**2 * amp * amp2 * (e @ e2) * ONE
        vertex_error = max(vertex_error, np.abs(found - formula).max())
assert vertex_error < 1e-12

# --- a single helicity breaks the identity by q^2 amp^2 sigma_z / 2 ---
z, x, y = directions(0.0, 0.0)
plus, minus = (x + 1j * y) / np.sqrt(2), (x - 1j * y) / np.sqrt(2)
one = build([(0.8 * z, plus, 0.4)], P_total, 6)
cols = safe_columns(one, 6)
excess = one["H"] - expanded(one)
predicted = np.kron(np.eye(6), Q**2 * 0.4**2 * SIGMA[2] / 2)
assert np.abs((excess - predicted)[:, cols]).max() < 1e-12

# --- g factor on a position grid: uniform field along z, A_y = field * x ---
field, step = 0.5, 0.2
grid = step * np.arange(-60, 61)
diff = np.subtract.outer(np.arange(121), np.arange(121))
off = np.where(diff == 0, 1, diff)
sign = (-1.0)**np.abs(diff)
first = np.where(diff == 0, 0.0, sign / (step * off))
kinetic = np.where(diff == 0, np.pi**2 / (6 * step**2),
                   sign / (step * off)**2)
energy, states = np.linalg.eigh(kinetic + np.diag((Q * field * grid)**2 / 2))
orbital = states[:, 0]
grid_sigma_pi = (np.kron(-1j * first, SIGMA[0])
                 + np.kron(np.diag(-Q * field * grid), SIGMA[1]))
E_up, E_down = [np.linalg.norm(grid_sigma_pi @ np.kron(orbital, ONE[i]))**2 / 2
                for i in (0, 1)]
g_factor = (E_up - E_down) / (-Q * field / 2)
assert abs(g_factor - 2) < 1e-7
assert abs(E_down) < 1e-7 and abs(E_up - field) < 1e-7
assert abs(energy[0] - field / 2) < 1e-7

# --- worked example ---
photon_eV, edge_A, kinetic_eV = 2.0, 1000.0, 5.0
omega = photon_eV / HARTREE
volume = (edge_A / BOHR)**3
k0 = omega / C
amp = np.sqrt(2 * np.pi / (volume * omega))
p0 = np.sqrt(2 * kinetic_eV / HARTREE)
L = 3

linear = build([(k0 * z, x, amp), (k0 * z, y, amp)], p0 * x + k0 * z, L)
M = block(linear["H"], (0, 0), (1, 0), L)
orbital_vertex, flip_linear = abs(M[0, 0]), abs(M[0, 1])
assert np.isclose(orbital_vertex, amp * p0, rtol=1e-8)
assert np.isclose(flip_linear, amp * k0 / 2, rtol=1e-8)

circular = build([(k0 * z, plus, amp), (k0 * z, minus, amp)], k0 * z, L)
M = block(circular["H"], (0, 0), (1, 0), L)
flip_circular, forbidden = abs(M[0, 1]), abs(M[1, 0])
assert np.isclose(flip_circular, amp * k0 / np.sqrt(2), rtol=1e-8)
assert forbidden < 1e-10 * flip_circular
M = block(circular["H"], (0, 0), (0, 0), L)
split_both = (M[0, 0] - M[1, 1]).real
single = build([(k0 * z, plus, amp)], k0 * z, L)
M = block(single["H"], (0,), (0,), L)
split_single = (M[0, 0] - M[1, 1]).real
assert np.isclose(split_single, amp**2, rtol=1e-8)
assert abs(split_both) < 1e-8 * split_single


def scattering(theta, phi):
    """Electron at rest, incoming photon along z polarized along y."""
    n, e1, e2 = directions(theta, phi)
    return build([(k0 * z, y, amp), (k0 * n, e1, amp), (k0 * n, e2, amp)],
                 k0 * z, L)


right_angle = scattering(np.pi / 2, 0.0)
M = block(right_angle["H"], (0, 0, 1), (1, 0, 0), L)
seagull = abs(M[0, 0])
assert np.isclose(seagull, amp**2, rtol=1e-8)
assert abs(M[0, 1]) < 1e-10 * seagull

# second order in the one-photon vertices, same initial and final photons
photons = right_angle["numbers"].sum(axis=1)
free = (right_angle["momenta"]**2).sum(axis=1) / 2 + omega * photons
start = np.ravel_multi_index((1, 0, 0), (L,) * 3)
end = np.ravel_multi_index((0, 0, 1), (L,) * 3)
second = np.zeros((2, 2), dtype=complex)
for n in np.flatnonzero((photons == 0) | (photons == 2)):
    H = right_angle["H"]
    second += (H[2*end:2*end+2, 2*n:2*n+2] @ H[2*n:2*n+2, 2*start:2*start+2]
               / (free[start] - free[n]))
second_ratio = np.linalg.norm(second, 2) / seagull
assert np.isclose(second_ratio, omega / (2 * C**2), rtol=1e-4)

# golden rule: density of final photon states divided by incoming flux
nodes, weights = np.polynomial.legendre.leggauss(4)
cross_section = 0.0
for cosine, weight in zip(nodes, weights):
    for phi in 2 * np.pi * np.arange(6) / 6:
        H = scattering(np.arccos(cosine), phi)["H"]
        strength = sum(np.sum(np.abs(block(H, f, (1, 0, 0), L)[:, 0])**2)
                       for f in [(0, 1, 0), (0, 0, 1)])
        rate = 2 * np.pi * strength * volume * omega**2 / (2 * np.pi * C)**3
        cross_section += weight * 2 * np.pi / 6 * rate * volume / C
cross_A2 = cross_section * BOHR**2
radius_A = np.sqrt(3 * cross_A2 / (8 * np.pi))
known_radius = constants.value("classical electron radius") * 1e10
assert np.isclose(radius_A, known_radius, rtol=1e-6)

print("TESTS")
print(f"largest error of operator identity: {identity_error:.1e} hartree")
print(f"largest error of vertex formulas: {vertex_error:.1e} hartree")
print(f"g factor from position grid: {g_factor:.8f}")
print(f"grid test, field strength: {field:.2f} a.u.")
print(f"grid test, spinless lowest level: {energy[0]:.6f} hartree")
print(f"grid test, spin-up level: {E_up:.6f} hartree")
print(f"grid test, spin-down level: {abs(E_down):.6f} hartree")
print("EXAMPLE INPUTS")
print(f"photon energy: {photon_eV:.1f} eV")
print(f"edge of a cube with the quantization volume: {edge_A:.0f} angstrom")
print(f"electron kinetic energy: {kinetic_eV:.1f} eV")
print("INTERMEDIATE VALUES")
print(f"hartree: {HARTREE:.6f} eV")
print(f"bohr: {BOHR:.6f} angstrom")
print(f"speed of light: {C:.4f} a.u.")
print(f"photon energy: {omega:.6f} hartree")
print(f"cube volume: {volume:.5e} bohr^3")
print(f"photon wavenumber: {k0:.5e} 1/bohr")
print(f"electron momentum: {p0:.5f} a.u.")
print(f"mode amplitude of A: {amp:.5e} a.u.")
print("MATRIX ELEMENTS (magnitudes)")
print(f"orbital one-photon: {orbital_vertex * HARTREE:.4e} eV")
print(f"spin flip, linear photon: {flip_linear * HARTREE:.4e} eV")
print(f"spin flip, circular photon: {flip_circular * HARTREE:.4e} eV")
print(f"linear spin flip / orbital: {flip_linear / orbital_vertex:.4e}")
print(f"seagull, parallel polarizations: {seagull * HARTREE:.4e} eV")
print(f"false splitting, one helicity: {split_single * HARTREE:.4e} eV")
print("SCATTERING BY AN ELECTRON AT REST")
print(f"second order / seagull at 90 degrees: {second_ratio:.4e}")
print(f"photon energy / electron rest energy: {omega / C**2:.4e}")
print(f"classical electron radius: {radius_A:.5e} angstrom")
print(f"Thomson cross section: {cross_A2:.5e} angstrom^2")
print("OK")
```

It prints:

```
TESTS
largest error of operator identity: 8.9e-16 hartree
largest error of vertex formulas: 3.2e-17 hartree
g factor from position grid: 2.00000000
grid test, field strength: 0.50 a.u.
grid test, spinless lowest level: 0.250000 hartree
grid test, spin-up level: 0.500000 hartree
grid test, spin-down level: 0.000000 hartree
EXAMPLE INPUTS
photon energy: 2.0 eV
edge of a cube with the quantization volume: 1000 angstrom
electron kinetic energy: 5.0 eV
INTERMEDIATE VALUES
hartree: 27.211386 eV
bohr: 0.529177 angstrom
speed of light: 137.0360 a.u.
photon energy: 0.073499 hartree
cube volume: 6.74833e+09 bohr^3
photon wavenumber: 5.36346e-04 1/bohr
electron momentum: 0.60621 a.u.
mode amplitude of A: 1.12552e-04 a.u.
MATRIX ELEMENTS (magnitudes)
orbital one-photon: 1.8566e-03 eV
spin flip, linear photon: 8.2133e-07 eV
spin flip, circular photon: 1.1615e-06 eV
linear spin flip / orbital: 4.4237e-04
seagull, parallel polarizations: 3.4471e-07 eV
false splitting, one helicity: 3.4471e-07 eV
SCATTERING BY AN ELECTRON AT REST
second order / seagull at 90 degrees: 1.9570e-06
photon energy / electron rest energy: 3.9139e-06
classical electron radius: 2.81794e-05 angstrom
Thomson cross section: 6.65246e-09 angstrom^2
OK
```
